# Fictitious trap density from gate-independent leakage in a subthreshold slope: a program that tests the result

```python
"""
Result under test: a gate-independent leakage I_L = r*I_ch, added to an ideal
subthreshold channel current I_ch, raises the local swing from S0 = (kT/e) ln10
to (1+r)*S0. Read as traps, this gives the fictitious density D = r*Ci/e.
Ci: insulator capacitance per area (F/cm2); e: elementary charge (C);
D: trap density per area and energy (cm^-2 eV^-1); r: leakage/channel ratio.
The numerical side solves the charge balance and differentiates log10(current).
Gate voltages and potentials are measured from the chosen operating point.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

e = const.e
T0 = 300.0                  # K
Ci = 30e-9                  # F/cm2
r = 0.20
I_ref = 10e-12              # A, channel current at the operating point
I_leak = r * I_ref
width_over_length = 10.0
mobility = 10.0             # cm2/Vs
film_nm = 40.0
gate_V = 1.0                # V across the insulator
D_real = 1e11               # cm^-2 eV^-1
eps_insulator = 3.9
barrier_eV = 3.0
mass_insulator = 0.4
mass_channel = 0.34


def thermal_voltage(T):
    return const.k * T / e


VT = thermal_voltage(T0)
S0 = VT * np.log(10)
energy = np.linspace(-1.5, 1.5, 1501)   # eV
dE = energy[1] - energy[0]


def potential(dV, D=0.0, T=T0, n_ref=0.0):
    """Channel potential change from the charge balance."""
    vt = thermal_voltage(T)
    occupation0 = expit(-energy / vt)

    def imbalance(psi):
        trapped = D * np.sum(expit((psi - energy) / vt) - occupation0) * dE
        mobile = n_ref * np.expm1(psi / vt)
        return Ci * (dV - psi) - e * (trapped + mobile)

    return brentq(imbalance, -0.5, 0.5, xtol=1e-15, rtol=1e-14)


def constant_leak(dV, channel):
    return I_leak


def no_leak(dV, channel):
    return 0.0


def current(dV, leak=constant_leak, D=0.0, T=T0, n_ref=0.0):
    psi = potential(dV, D, T, n_ref)
    channel = I_ref * np.exp(psi / thermal_voltage(T))
    return channel + leak(dV, channel)


def swing(center=0.0, **device):
    h = 1e-4
    rise = np.log10(current(center + h, **device)
                    / current(center - h, **device))
    return 2 * h / rise


def extract(S):
    """Standard trap extraction, assuming 300 K and no leakage."""
    return Ci / e * (S / S0 - 1)


def close(a, b, tol=2e-5):
    assert abs(a - b) <= tol * max(abs(a), abs(b)), (a, b)


# Ideal slope, trap capacitance and the main result
S_ideal = swing(leak=no_leak)
close(S_ideal, S0)
close(extract(swing(leak=no_leak, D=D_real)), D_real)
S_leak = swing()
D_fict = r * Ci / e
close(S_leak, (1 + r) * S0)
close(extract(S_leak), D_fict)

# Same slope as a leak-free device with real traps, but only at this point
close(S_leak, swing(leak=no_leak, D=D_fict))
S_traps_high = swing(center=S0 * (1 + r), leak=no_leak, D=D_fict)
close(S_traps_high, (1 + r) * S0)
table = []
for decades in (0, 1, 2):
    S_here = swing(center=decades * S0)
    D_here = extract(S_here)
    close(D_here, D_fict / 10**decades, 2e-4)
    table.append((I_ref * 10**decades, S_here, D_here))
assert S_traps_high > 1.1 * table[1][1]

# Other readings of the wording
D_prop = extract(swing(leak=lambda v, channel: r * channel))
assert abs(D_prop) < 1e-5 * D_fict
D_opposite = extract(swing(leak=lambda v, channel: -I_leak))
close(D_opposite, -D_fict)
r_total = r / (1 - r)
D_total = extract(swing(leak=lambda v, channel: r_total * I_ref))
close(D_total, r_total * Ci / e)

# The decade of channel current above the operating point as the window
S_window = S0 / np.log10(current(S0) / current(0.0))
close(S_window, S0 / np.log10((10 + r) / (1 + r)))
D_window = extract(S_window)
assert 0 < D_window < D_fict

# Real traps together with leakage, and incomplete subtraction
S_both = swing(D=D_real)
D_both = extract(S_both)
close(D_both, D_real + r * (Ci / e + D_real))
D_residual = extract(swing(leak=lambda v, channel: 0.1 * I_leak))
close(D_residual, 0.1 * D_fict, 1e-4)

# Neglected effects
kT_J = const.k * T0
n_source = I_ref / (width_over_length * mobility * kT_J)
mobile_ratio = e * n_source / (VT * Ci)
S_mobile = swing(n_ref=n_source)
close(S_mobile, S0 * (1 + r) * (1 + mobile_ratio))
D_mobile = extract(S_mobile)
S_linear = swing(leak=lambda v, channel: I_leak * (1 + v / gate_V))
close(S_linear, S0 * (1 + r) / (1 + r * VT / gate_V))
D_linear = extract(S_linear)
S_warm = swing(T=T0 + 10)
close(S_warm, S0 * (1 + r) * (T0 + 10) / T0)
D_warm = extract(S_warm)
D_per_mV = extract(S0 + 1e-3)
Nc = 2 * (2 * np.pi * mass_channel * const.m_e * kT_J
          / const.h**2)**1.5 * 1e-6
n_volume = n_source / (film_nm * 1e-7)
assert n_volume / Nc < 1e-3
thickness_m = eps_insulator * const.epsilon_0 / (Ci * 1e4)
field_MVcm = gate_V / thickness_m * 1e-8


def decay_rate(x):
    height_J = (barrier_eV - gate_V * x / thickness_m) * e
    return 2 * np.sqrt(2 * mass_insulator * const.m_e * height_J) / const.hbar


tunnel_exponent = thickness_m * quad(
    lambda u: decay_rate(u * thickness_m), 0, 1)[0]
assert tunnel_exponent > 100

print(f"Temperature: {T0:.0f} K; thermal voltage: {VT*1e3:.3f} mV")
print(f"Insulator capacitance: {Ci*1e9:.1f} nF/cm2")
print(f"Channel current: {I_ref*1e12:.1f} pA; leakage: {I_leak*1e12:.1f} pA")
print(f"Leakage/channel ratio r: {r:.2f}")
print(f"Ideal swing, formula: {S0*1e3:.2f} mV/decade")
print(f"Ideal swing, numerical: {S_ideal*1e3:.2f} mV/decade")
print(f"Swing with leakage, numerical: {S_leak*1e3:.2f} mV/decade")
print(f"Ci/e: {Ci/e:.4e} cm^-2 eV^-1")
print(f"Fictitious density, formula: {D_fict:.4e} cm^-2 eV^-1")
print(f"Fictitious density, numerical: {extract(S_leak):.4e} cm^-2 eV^-1")
print(f"Fictitious density, SI: {D_fict*1e4:.4e} m^-2 eV^-1")
print(f"Fictitious trap capacitance: {e*D_fict*1e9:.2f} nF/cm2")
print("Fixed leakage at rising channel current, mobile charge neglected:")
for I_here, S_here, D_here in table:
    print(f"  {I_here*1e12:.0f} pA: swing {S_here*1e3:.2f} mV/decade, "
          f"density {D_here:.3e} cm^-2 eV^-1")
print(f"Real-trap swing at higher current, mobile charge neglected: {S_traps_high*1e3:.2f} mV/decade")
print(f"Opposite-sign leakage: {D_opposite:.3e} cm^-2 eV^-1")
print(f"20% of total current: r = {r_total:.3f}, "
      f"density {D_total:.3e} cm^-2 eV^-1")
print(f"Upward one-decade window swing: {S_window*1e3:.2f} mV/decade")
print(f"Upward one-decade window density: {D_window:.3e} cm^-2 eV^-1")
print(f"Real trap density chosen: {D_real:.2e} cm^-2 eV^-1")
print(f"Real traps plus leakage, swing: {S_both*1e3:.2f} mV/decade")
print(f"Real traps plus leakage, extracted: {D_both:.3e} cm^-2 eV^-1")
print(f"Excess over real density: {D_both-D_real:.3e} cm^-2 eV^-1")
print(f"After subtracting 90% of leakage: {D_residual:.3e} cm^-2 eV^-1")
print(f"W/L: {width_over_length:.0f}; mobility: {mobility:.0f} cm2/Vs; "
      f"film: {film_nm:.0f} nm")
print(f"Source-end electron density: {n_source:.3e} cm^-2")
print(f"Mobile/insulator capacitance: {mobile_ratio*100:.2f} %")
print(f"Density with mobile charge (at most): {D_mobile:.3e} cm^-2 eV^-1")
print(f"Gate voltage across the insulator: {gate_V:.1f} V")
print(f"Density with linear leakage: {D_linear:.3e} cm^-2 eV^-1")
print(f"Density if device is 10 K warmer: {D_warm:.3e} cm^-2 eV^-1")
print(f"Density error per 1 mV/decade: {D_per_mV:.3e} cm^-2 eV^-1")
print(f"Channel mass: {mass_channel:.2f} m_e; volume density/Nc: "
      f"{n_volume/Nc:.2e}")
print(f"Insulator permittivity: {eps_insulator:.1f}; thickness: "
      f"{thickness_m*1e9:.1f} nm")
print(f"Upper insulator field: {field_MVcm:.4f} MV/cm")
print(f"Tunnel barrier: {barrier_eV:.1f} eV; mass: {mass_insulator:.1f} m_e")
print(f"Tunnelling exponent: {tunnel_exponent:.0f}")
print("all good")
```

Output:

```
Temperature: 300 K; thermal voltage: 25.852 mV
Insulator capacitance: 30.0 nF/cm2
Channel current: 10.0 pA; leakage: 2.0 pA
Leakage/channel ratio r: 0.20
Ideal swing, formula: 59.53 mV/decade
Ideal swing, numerical: 59.53 mV/decade
Swing with leakage, numerical: 71.43 mV/decade
Ci/e: 1.8725e+11 cm^-2 eV^-1
Fictitious density, formula: 3.7449e+10 cm^-2 eV^-1
Fictitious density, numerical: 3.7449e+10 cm^-2 eV^-1
Fictitious density, SI: 3.7449e+14 m^-2 eV^-1
Fictitious trap capacitance: 6.00 nF/cm2
Fixed leakage at rising channel current, mobile charge neglected:
  10 pA: swing 71.43 mV/decade, density 3.745e+10 cm^-2 eV^-1
  100 pA: swing 60.72 mV/decade, density 3.745e+09 cm^-2 eV^-1
  1000 pA: swing 59.65 mV/decade, density 3.745e+08 cm^-2 eV^-1
Real-trap swing at higher current, mobile charge neglected: 71.43 mV/decade
Opposite-sign leakage: -3.745e+10 cm^-2 eV^-1
20% of total current: r = 0.250, density 4.681e+10 cm^-2 eV^-1
Upward one-decade window swing: 64.05 mV/decade
Upward one-decade window density: 1.422e+10 cm^-2 eV^-1
Real trap density chosen: 1.00e+11 cm^-2 eV^-1
Real traps plus leakage, swing: 109.58 mV/decade
Real traps plus leakage, extracted: 1.574e+11 cm^-2 eV^-1
Excess over real density: 5.745e+10 cm^-2 eV^-1
After subtracting 90% of leakage: 3.745e+09 cm^-2 eV^-1
W/L: 10; mobility: 10 cm2/Vs; film: 40 nm
Source-end electron density: 2.414e+07 cm^-2
Mobile/insulator capacitance: 0.50 %
Density with mobile charge (at most): 3.857e+10 cm^-2 eV^-1
Gate voltage across the insulator: 1.0 V
Density with linear leakage: 3.629e+10 cm^-2 eV^-1
Density if device is 10 K warmer: 4.494e+10 cm^-2 eV^-1
Density error per 1 mV/decade: 3.146e+09 cm^-2 eV^-1
Channel mass: 0.34 m_e; volume density/Nc: 1.21e-06
Insulator permittivity: 3.9; thickness: 115.1 nm
Upper insulator field: 0.0869 MV/cm
Tunnel barrier: 3.0 eV; mass: 0.4 m_e
Tunnelling exponent: 1177
all good
```
